# The Casimir hyperfine factor for phosphorus and bismuth donors: verification in Python

```python
"""Casimir factor for s-electron hyperfine coupling at a point nucleus.

Result under test: F = 3 / (rho (4 rho^2 - 1)), rho = sqrt(1 - (Z alpha)^2).
F is the ratio of Dirac to Schroedinger hyperfine coupling at zero binding
energy for equal outer amplitude.  P, Q: large and small radial functions
(kappa = -1); coupling I = -4 c Int P Q / r^2 dr, which tends to u'(0)^2
when c is large.  Hartree atomic units unless a name says otherwise.
The Schroedinger case is run with the same equations and c made 1000 times
larger, which leaves relative errors of order 1e-6 or less.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson, quad, cumulative_trapezoid
from scipy.special import jv, jvp
from pyscf import gto, scf

ALPHA = const.fine_structure
C_REL = 1 / ALPHA
C_NR = 1000 * C_REL
BOHR = const.physical_constants["Bohr radius"][0]
HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
MU_B = const.physical_constants["Bohr magneton"][0]
MU_N = const.physical_constants["nuclear magneton"][0]


def casimir(Z):
    rho = np.sqrt(1 - (Z * ALPHA)**2)
    return 3 / (rho * (4 * rho**2 - 1))


def potential(r, Z, screen=None, radius=None):
    """Coulomb or screened potential; optional uniformly charged nucleus."""
    zeff = Z if screen is None else 1 + (Z - 1) / (1 + r / screen)**2
    v = -zeff / r
    if radius is not None:
        inside = Z / r - Z * (3 - (r / radius)**2) / (2 * radius)
        v = v + np.where(r < radius, inside, 0.0)
    return v


def outward(Z, c, energy, r, screen=None, radius=None):
    """Regular Dirac solution on a logarithmic grid, fourth-order Magnus."""
    h = np.log(r[1] / r[0])
    a, b = [], []
    for frac in (0.5 - np.sqrt(3) / 6, 0.5 + np.sqrt(3) / 6):
        rg = r[:-1] * np.exp(frac * h)
        kinetic = energy - potential(rg, Z, screen, radius)
        a.append(rg * (2 * c + kinetic / c))
        b.append(-rg * kinetic / c)
    k = np.sqrt(3) / 12 * h**2
    w11 = h + k * (a[1] * b[0] - a[0] * b[1])
    w12 = h / 2 * (a[0] + a[1]) + 2 * k * (a[0] - a[1])
    w21 = h / 2 * (b[0] + b[1]) + 2 * k * (b[1] - b[0])
    s = np.sqrt(w11**2 + w12 * w21 + 0j)
    ch, sh = np.cosh(s).real, (np.sinh(s) / s).real
    steps = zip((ch + sh * w11).tolist(), (sh * w12).tolist(),
                (sh * w21).tolist(), (ch - sh * w11).tolist())
    p = float(r[0])
    if radius is None:
        zeta = Z / c
        q = -zeta / (1 + np.sqrt(1 - zeta**2)) * p
    else:
        q = -(energy - potential(r[0], Z, screen, radius)) * r[0]**2 / (3 * c)
    p, q = float(p), float(q)
    ps, qs = [p], [q]
    for m11, m12, m21, m22 in steps:
        p, q = m11 * p + m12 * q, m21 * p + m22 * q
        ps.append(p)
        qs.append(q)
    return np.array(ps), np.array(qs)


def coupling(P, Q, r, Z, c, radius=None, spread=False):
    """I = -4c Int P Q / r^2 dr; spread: uniformly magnetized nucleus."""
    weight = 1 / r**2
    if spread:
        weight = np.where(r < radius, r / radius**3, weight)
    total = simpson(P * Q * weight * r, x=np.log(r))
    if radius is None:
        rho = np.sqrt(1 - (Z / c)**2)
        total += P[0] * Q[0] / r[0] / (2 * rho - 1)
    return -4 * c * total


def bound(Z, c, n, lowest, rmax, screen=None, radius=None):
    """Energy and couplings (point, spread dipole) of the ns state."""
    r = np.geomspace(1e-9, rmax, 3001)
    lo, hi = lowest, -1e-3
    for _ in range(55):
        mid = (lo + hi) / 2
        P, Q = outward(Z, c, mid, r, screen, radius)
        nodes = np.count_nonzero(np.diff(np.signbit(P).astype(int)))
        if nodes >= n:
            hi = mid
        else:
            lo = mid
    energy = lo
    P, Q = outward(Z, c, energy, r, screen, radius)
    turn = np.nonzero(energy > potential(r, Z, screen, radius))[0][-1]
    cut = turn + int(np.argmin(np.abs(P[turn:]))) + 1
    P, Q, r = P[:cut], Q[:cut], r[:cut]
    norm = simpson((P**2 + Q**2) * r, x=np.log(r))
    point = coupling(P, Q, r, Z, c, radius) / norm
    spread = point
    if radius is not None:
        spread = coupling(P, Q, r, Z, c, radius, True) / norm
    return energy, point, spread


def threshold(Z, c):
    """Zero-energy Coulomb solution, coupling per squared outer amplitude."""
    r = np.geomspace(1e-10, 200.0**2 / (8 * Z), 13001)
    P, Q = outward(Z, c, 0.0, r)
    x = np.sqrt(8 * Z * r[-1])
    dP_dr = P[-1] / r[-1] + (2 * c + Z / (c * r[-1])) * Q[-1]
    v = P[-1] / np.sqrt(x)
    dv = dP_dr * x / (4 * Z) / np.sqrt(x) - P[-1] / (2 * x**1.5)
    return r, P, Q, coupling(P, Q, r, Z, c) / (v**2 + dv**2)


# Angular average of the Dirac magnetic coupling, spin and dipole along z
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
up = np.array([1, 0], complex)
cos_nodes, cos_weights = np.polynomial.legendre.leggauss(8)
angular = 0.0
for ct, wt in zip(cos_nodes, cos_weights):
    for phi in np.arange(8) * np.pi / 4:
        st = np.sqrt(1 - ct**2)
        n_hat = np.array([st * np.cos(phi), st * np.sin(phi), ct])
        a_vec = np.cross([0, 0, 1], n_hat)
        lower = -1j * np.tensordot(n_hat, pauli, 1) @ up
        value = up.conj() @ np.tensordot(a_vec, pauli, 1) @ lower
        angular += wt / 16 * 2 * value.real
assert abs(angular + 4 / 3) < 1e-12
print(f"angular coefficient of Int PQ/r^2 dr: {angular:.4f}")
print(f"inverse fine-structure constant: {C_REL:.3f}")
print(f"Z at which rho = 1/2: {np.sqrt(0.75) * C_REL:.1f}")

# name: Z, mass number, valence n, Rydberg n, spin I, moment/muN, A in MHz
# (moments and hyperfine constants are rough typical values)
donors = {"P": (15, 31, 3, 6, 0.5, 1.13, 120.0),
          "Bi": (83, 209, 6, 9, 4.5, 4.1, 1500.0)}
density = {}
for name, (Z, mass, n_val, n_ryd, spin, moment, a_mhz) in donors.items():
    zeta = Z * ALPHA
    rho = np.sqrt(1 - zeta**2)
    F = casimir(Z)

    # Definition of F by direct integration against the closed form
    r, P, Q, i_rel = threshold(Z, C_REL)
    i_nr = threshold(Z, C_NR)[3]
    F_num = i_rel / i_nr
    assert abs(F_num / F - 1) < 5e-4
    assert abs(i_nr / (8 * np.pi * Z**2) - 1) < 5e-4

    # Bessel form of the threshold solution
    x = np.sqrt(8 * Z * r)
    Qb = jv(2 * rho, x)
    Pb = -(x / 2 * jvp(2 * rho, x) + Qb) / zeta
    scale = Q[0] / Qb[0]
    assert np.max(abs(Q / scale - Qb)) < 1e-3 * np.max(abs(Qb))
    assert np.max(abs(P / scale - Pb)) < 1e-3 * np.max(abs(Pb))

    # Bessel moments; the cut tails are below the tolerances
    nu = 2 * rho
    m3 = quad(lambda y: jv(nu, y)**2 / y**3, 0, 100, limit=500)[0]
    m1 = quad(lambda y: jv(nu, y)**2 / y, 0, 400, limit=2000)[0]
    assert abs(m3 * 4 * nu * (nu**2 - 1) - 1) < 1e-4
    assert abs(m1 * 2 * nu - 1) < 5e-3

    # Radius inside which half of the coupling is first collected
    part = cumulative_trapezoid(P * Q / r, np.log(r), initial=0)
    part += P[0] * Q[0] / r[0] / (2 * rho - 1)
    r_half = r[np.argmax(part / part[-1] >= 0.5)]

    # Hydrogenic 1s state: a different enhancement
    e1, i1, _ = bound(Z, C_REL, 1, -Z**2, 40 / Z)
    _, i1_nr, _ = bound(Z, C_NR, 1, -Z**2, 40 / Z)
    F_1s = 1 / (rho * (2 * rho - 1))
    assert abs(e1 / (C_REL**2 * (rho - 1)) - 1) < 1e-5
    assert abs(i1_nr / (4 * Z**3) - 1) < 1e-4
    assert abs(i1 / i1_nr / F_1s - 1) < 1e-3

    # Screened atom: coupling per level spacing of a Rydberg s state
    screen = 1.65 * Z**(-1 / 3)
    per_spacing = []
    for c in (C_REL, C_NR):
        states = [bound(Z, c, n, -1.0, 200.0, screen)
                  for n in (n_ryd - 1, n_ryd, n_ryd + 1)]
        n_eff = [1 / np.sqrt(-2 * s[0]) for s in states]
        spacing = (n_eff[2] - n_eff[0]) / 2 / n_eff[1]**3
        per_spacing.append(states[1][1] / spacing)
    F_ryd = per_spacing[0] / per_spacing[1]
    # allowance: inner screening shifts the local energy by order Z^(4/3)
    assert abs(F_ryd / F - 1) < (0.005 if name == "P" else 0.03)

    # Valence s state, and the same state with a nucleus of finite size
    e_rel, v_rel, _ = bound(Z, C_REL, n_val, -20.0, 40.0, screen)
    e_nr, v_nr, _ = bound(Z, C_NR, n_val, -20.0, 40.0, screen)
    radius_fm = 1.2 * mass**(1 / 3)
    radius = radius_fm * 1e-15 / BOHR
    _, v_charge, v_both = bound(Z, C_REL, n_val, -20.0, 40.0, screen, radius)
    assert v_both < v_charge < v_rel
    if name == "Bi":
        assert v_rel / v_nr > F

    # Donor density at the nucleus from the hyperfine constant, g = 2
    unit = 2 * const.mu_0 / 3 * 2 * MU_B * (moment / spin) * MU_N / const.h
    bare = a_mhz * 1e6 / unit * 1e-27
    density[name] = (bare, bare / F)

    print(f"{name}: Z = {Z}, Z alpha = {zeta:.5f}, rho = {rho:.5f}")
    print(f"{name}: 4 rho^2 - 1 = {4 * rho**2 - 1:.5f}")
    print(f"{name}: Casimir factor F = {F:.4f}")
    print(f"{name}: F by direct integration = {F_num:.4f}")
    print(f"{name}: 1 + (11/6)(Z alpha)^2 = {1 + 11 / 6 * zeta**2:.4f}")
    print(f"{name}: hydrogenic 1s enhancement = {F_1s:.4f}")
    print(f"{name}: half-coupling radius = {r_half * BOHR * 1e12:.3f} pm")
    print(f"{name}: F from screened {n_ryd}s per spacing = {F_ryd:.4f}")
    print(f"{name}: model {n_val}s energy, Dirac = {e_rel * HARTREE_EV:.2f} eV")
    print(f"{name}: same, Schroedinger = {e_nr * HARTREE_EV:.2f} eV")
    print(f"{name}: full {n_val}s coupling ratio = {v_rel / v_nr:.4f}")
    print(f"{name}: nuclear sphere radius = {radius_fm:.2f} fm")
    print(f"{name}: finite charge changes I by {100*(v_charge/v_rel-1):.2f} %")
    print(f"{name}: spread moment, further {100*(v_both/v_charge-1):.2f} %")
    print(f"{name}: F with both corrections = {F * v_both / v_rel:.3f}")
    print(f"{name}: inputs A = {a_mhz:.0f} MHz, moment = {moment} muN, I = {spin}")
    print(f"{name}: density if F = 1: {bare:.0f} nm^-3")
    print(f"{name}: density with F: {bare / F:.0f} nm^-3")
    print(f"{name}: A at that density if F = 1: {a_mhz / F:.0f} MHz")

ratio_bare = density["Bi"][0] / density["P"][0]
ratio_true = density["Bi"][1] / density["P"][1]
print(f"Bi/P density ratio if F = 1: {ratio_bare:.1f}")
print(f"Bi/P density ratio with F: {ratio_true:.1f}")

# Core polarization and valence response in P4+ (closed neon core and one 3s electron)
shells = [[0, [0.05 * 2.2**k, 1.0]] for k in range(20)]
shells += [[1, [0.1 * 2.3**k, 1.0]] for k in range(11)]
ion = gto.M(atom="P 0 0 0", basis={"P": shells}, charge=4, spin=1, verbose=0)
at_nucleus = ion.eval_gto("GTOval_sph", np.zeros((1, 3)))[0]
spin_density = []
for method in (scf.ROHF, scf.UHF):
    field = method(ion)
    field.conv_tol = 1e-10
    field.kernel()
    assert field.converged
    dm = field.make_rdm1()
    spin_density.append(at_nucleus @ (dm[0] - dm[1]) @ at_nucleus)
polarization = 100 * (spin_density[1] / spin_density[0] - 1)
print(f"P4+ 3s net change of spin density at nucleus (UHF against ROHF): {polarization:.1f} %")
print("tests ok")
```

Printed output:

```
angular coefficient of Int PQ/r^2 dr: -1.3333
inverse fine-structure constant: 137.036
Z at which rho = 1/2: 118.7
P: Z = 15, Z alpha = 0.10946, rho = 0.99399
P: 4 rho^2 - 1 = 2.95207
P: Casimir factor F = 1.0224
P: F by direct integration = 1.0224
P: 1 + (11/6)(Z alpha)^2 = 1.0220
P: hydrogenic 1s enhancement = 1.0183
P: half-coupling radius = 1.130 pm
P: F from screened 6s per spacing = 1.0209
P: model 3s energy, Dirac = -20.08 eV
P: same, Schroedinger = -19.93 eV
P: full 3s coupling ratio = 1.0299
P: nuclear sphere radius = 3.77 fm
P: finite charge changes I by -0.18 %
P: spread moment, further -0.06 %
P: F with both corrections = 1.020
P: inputs A = 120 MHz, moment = 1.13 muN, I = 0.5
P: density if F = 1: 448 nm^-3
P: density with F: 438 nm^-3
P: A at that density if F = 1: 117 MHz
Bi: Z = 83, Z alpha = 0.60568, rho = 0.79571
Bi: 4 rho^2 - 1 = 1.53261
Bi: Casimir factor F = 2.4600
Bi: F by direct integration = 2.4600
Bi: 1 + (11/6)(Z alpha)^2 = 1.6726
Bi: hydrogenic 1s enhancement = 2.1250
Bi: half-coupling radius = 0.082 pm
Bi: F from screened 9s per spacing = 2.4219
Bi: model 6s energy, Dirac = -29.47 eV
Bi: same, Schroedinger = -21.72 eV
Bi: full 6s coupling ratio = 3.3564
Bi: nuclear sphere radius = 7.12 fm
Bi: finite charge changes I by -12.08 %
Bi: spread moment, further -2.26 %
Bi: F with both corrections = 2.114
Bi: inputs A = 1500 MHz, moment = 4.1 muN, I = 4.5
Bi: density if F = 1: 13900 nm^-3
Bi: density with F: 5650 nm^-3
Bi: A at that density if F = 1: 610 MHz
Bi/P density ratio if F = 1: 31.0
Bi/P density ratio with F: 12.9
P4+ 3s net change of spin density at nucleus (UHF against ROHF): 11.4 %
tests ok
```
